# Grid error of the mean-square displacement of a harmonic crystal, part 3

A monatomic harmonic crystal (atomic mass $M$, simple cubic lattice constant $a$, $d$ dimensions, SI units) has

$$H=\sum_{\mathbf l,\alpha}\frac{p_\alpha(\mathbf l)^2}{2M}+\frac12\sum_{\mathbf l,\alpha}\sum_{i=1}^{d}K^{(\alpha)}_i\,\big[u_\alpha(\mathbf l+\mathbf e_i)-u_\alpha(\mathbf l)\big]^2,\tag{1}$$

with $K^{(\alpha)}_i=K_L$ for $i=\alpha$, $K_T$ otherwise; $u\equiv u_x$, $K_i\equiv K_i^{(x)}$. The grid is $\theta_i=2\pi(m_i+\sigma)/N$, $m_i=0,\dots,N-1$, $\boldsymbol\theta=\mathbf qa$. Γ: $\sigma=0$, $\eta=\delta=1$; shifted: $\sigma=\tfrac12$, $\eta=-1$, $\delta=0$. The problem is how

$$\langle u^2\rangle_N=\frac1{N^d}{\sum_{\boldsymbol\theta}}'\,\frac{\hbar}{2M\omega}\coth\frac{\hbar\omega}{2k_BT}\tag{3}$$

depends on $N$. The prime omits $\boldsymbol\theta=0$; $\infty$ marks the zone integral; $\varepsilon=M\omega^2=\sum_i2K_i(1-\cos\theta_i)$. With $\omega_n=2\pi nk_BT/\hbar$,

$$\frac{\hbar}{2M\omega}\coth\frac{\hbar\omega}{2k_BT}=\frac{k_BT}{\varepsilon}+r,\qquad r=2k_BT\sum_{n\ge1}\frac1{\varepsilon+M\omega_n^2},\tag{5}$$

$r(0)=\hbar^2/12Mk_BT$. For Fourier coefficients $\hat f$, and $\varphi>0$,

$$\frac1{N^d}\sum_{\boldsymbol\theta}f(\boldsymbol\theta)=\sum_{\mathbf n}\eta^{\mathbf n}\hat f(N\mathbf n),\tag{7}$$

$$\sum_le^{-\varphi|l|}e^{i\theta l}=\frac1{1-e^{-\varphi+i\theta}}+\frac{1}{1-e^{-\varphi-i\theta}}-1=\frac{1-e^{-2\varphi}}{1-2e^{-\varphi}\cos\theta+e^{-2\varphi}}=\frac{\sinh\varphi}{\cosh\varphi-\cos\theta}.\tag{8}$$

$$4\sinh^2\frac\mu2=\frac{M\omega_1^2}{K_L}=\frac1{N_T^2},\qquad \mu=2\,\mathrm{arsinh}\frac1{2N_T},\qquad N_T=\frac{\hbar\sqrt{K_L/M}}{2\pi k_BT}.\tag{9}$$

Using $1/\varepsilon=\int_0^\infty e^{-t\varepsilon}dt$, $G_N=N^{-d}\sum'1/\varepsilon$ is

$$G_N=\int_0^\infty dt\Big[\prod_ig_N(K_it)-\frac{\delta}{N^d}\Big],\qquad g_N(\tau)=\frac1N\sum_{m}e^{-2\tau(1-\cos\theta_m)}.\tag{11}$$

In $d=3$, $G_\infty=\int_0^\infty\prod_ie^{-2K_it}I_0(2K_it)\,dt$. For $t=N^2s$, $g_N(K_it)\simeq\vartheta(K_is)/N$, $\vartheta(u)=\sum_me^{-4\pi^2(m+\sigma)^2u}$. The leading error is

$$N^{2-d}\int_0^\infty ds\Big[\prod_i\vartheta(K_is)-\delta-As^{-d/2}\Big],\qquad A=\frac{(4\pi)^{-d/2}}{\sqrt{\prod_iK_i}}.\tag{17}$$

In $d=3$, with (20) for $T>0$, $\mu N\gg1$:

$$G_N-G_\infty=\frac{c_1}{N}+\frac{c_3}{N^3}+O(N^{-5}),\qquad c_1=\int_0^\infty ds\Big[\prod_{i=1}^3\vartheta(K_is)-\delta-As^{-3/2}\Big],\tag{18}$$

$$c_3=\sum_i\int_0^\infty ds\Big[\frac{K_is}{12}\,\vartheta''(K_is)\prod_{j\ne i}\vartheta(K_js)-\frac{A}{16K_i}s^{-5/2}\Big],\tag{19}$$

$$\boxed{\langle u^2\rangle_N-\langle u^2\rangle_\infty=k_BT\Big(\frac{c_1}{N}+\frac{c_3}{N^3}\Big)-\delta\,\frac{\hbar^2}{12Mk_BT\,N^3}+O(N^{-5})}\tag{20}$$

$$c_1=\frac1{\sqrt{K_1K_2K_3}}\Big[\sum_{\mathbf n\ne0}\eta^{\mathbf n}\frac{\mathrm{erfc}(r_{\mathbf n}/2\sqrt{s_0})}{4\pi r_{\mathbf n}}-\frac{2}{(4\pi)^{3/2}\sqrt{s_0}}\Big]+\sum_{\boldsymbol\kappa\ne0}\frac{e^{-s_0\Lambda(\boldsymbol\kappa)}}{\Lambda(\boldsymbol\kappa)}-\delta s_0,\tag{22}$$

with $\eta^{\mathbf n}=\eta^{n_1+\dots+n_d}$, $r_{\mathbf n}^2=\sum_in_i^2/K_i$, $\Lambda=\sum_iK_i\kappa_i^2$, $\kappa_i=2\pi(m_i+\sigma)$, any $s_0>0$. For equal constants $K$,

$$c_1=-\frac{\xi}{4\pi K}\ \ (\Gamma),\quad \xi=2.837297;\qquad c_1=-\frac{\alpha}{4\pi K}\ \ (\text{shifted}),\quad\alpha=1.747565,\tag{23}$$

and $Kc_1=-0.225785$, $Kc_3=0.042900$ (Γ). For general force constants with long-wave matrix $\Lambda$, and for isotropic elasticity (Γ), respectively,

$$c_1=\int_0^\infty ds\Big[\sum_{\boldsymbol\kappa}e^{-s\Lambda(\boldsymbol\kappa)}-\delta\,\mathbb 1-\int\!\frac{d^3\kappa}{(2\pi)^3}e^{-s\Lambda(\boldsymbol\kappa)}\Big],\tag{24}$$

$$(c_1)_{xx}=-\frac{\xi}{4\pi}\,\frac13\Big(\frac1{K_L}+\frac2{K_T}\Big).\tag{25}$$

In $d=2$,

$$G_N=\frac{\ln N}{2\pi\sqrt{K_1K_2}}+c+O(N^{-2}).\tag{26}$$

Part (h) split the integral at $t=N^2s_0$; the tail $A/t$ below gives $2A\ln N$. The constant $c$ includes a lattice part $b$. Relative displacements stay finite: $|e^{i\boldsymbol\theta\cdot\mathbf l}-1|^2$ cancels the singularity. In the closing output, `K1=0.6,K2=0.1` are first- and second-neighbour constants; the missing-sphere estimate replaces the omitted Γ cell by an equal-volume sphere.

## (i) One dimension

Evaluate $G_N$ exactly for the chain on both grids and compare with the scaling form.

### Solution

Apply (7) to $f=1/[2K(\cosh\varphi-\cos\theta)]$, whose coefficients are known from (8). With $w=e^{-N\varphi}$, $\sum_n\eta^nw^{|n|}=(1+\eta w)/(1-\eta w)$, so the full-grid average is

$$\frac{\coth(N\varphi/2)}{2K\sinh\varphi}\quad(\eta=+1),\qquad\frac{\tanh(N\varphi/2)}{2K\sinh\varphi}\quad(\eta=-1).$$

On the shifted grid the limit $\varphi\to0$ is $(N\varphi/2)/(2K\varphi)=N/4K$. On the Γ grid subtract the term $\theta=0$, which is $1/[2KN(\cosh\varphi-1)]$, before the limit. The expansions are $\coth(N\varphi/2)=2/N\varphi+N\varphi/6+\dots$, $1/\sinh\varphi=1/\varphi-\varphi/6+\dots$ and $1/(\cosh\varphi-1)=2/\varphi^2-1/6+\dots$. The product of the first two is $2/N\varphi^2+N/6-1/3N+O(\varphi^2)$, and the subtracted term is $2/N\varphi^2-1/6N$. The difference is $N/6-1/6N$. Dividing by $2K$,

$$G_N=\frac{N^2-1}{12NK}\ \ (\Gamma),\qquad G_N=\frac{N}{4K}\ \ (\text{shifted}).\tag{27}$$

The scaling form of (11) gives $G_N\simeq(N/K)\int_0^\infty(\vartheta-\delta)\,du$, which converges at both ends without subtraction because $u^{-1/2}$ is integrable at zero. Term by term, the Γ grid gives $2\sum_{m\ge1}1/(4\pi^2m^2)=1/12$. The shifted grid gives $2\sum_{j\ge0}1/[\pi^2(2j+1)^2]=1/4$, since the odd terms make up $1-\tfrac14$ of $\pi^2/6$. Both agree with (27), and the program tests (27) at $N=2,7,100$ and both integrals. In one dimension the leading term itself depends on the boundary condition, by a factor of three, because the few longest modes carry the sum.

The single exponent $2-d$ of (17) governs all three cases. It is a decaying correction to a finite limit for $d=3$, a logarithm for $d=2$ and the growing leading term for $d=1$.

## (j) Zero temperature and the crossover

Repeat the analysis at $T=0$, and describe what happens at low temperature when $N$ is not large compared with $N_T$.

### Solution

At $T=0$, $\coth\to1$ and $\omega=\sqrt{\varepsilon/M}$, so $\langle u^2\rangle_N=(\hbar/2\sqrt M)\,S_N$ with $S_N=N^{-d}\sum'\varepsilon^{-1/2}$. The substitution $t=y^2$ gives $\int_0^\infty t^{-1/2}e^{-t\varepsilon}dt=2\int_0^\infty e^{-\varepsilon y^2}dy=\sqrt{\pi/\varepsilon}$. The steps of (c) and (d) go through with the weight $\pi^{-1/2}t^{-1/2}$, and $t^{-1/2}dt=Ns^{-1/2}ds$, so

$$S_N-S_\infty\simeq\frac{z_d}{N^{d-1}},\qquad z_d=\frac1{\sqrt\pi}\int_0^\infty\frac{ds}{\sqrt s}\Big[\prod_i\vartheta(K_is)-\delta-As^{-d/2}\Big].\tag{28}$$

The tail $s^{-(d+1)/2}$ is integrable for $d\ge2$. The error is $N^{-2}$ in three dimensions and $N^{-1}$ in two, where the zero-point displacement is finite. For equal force constants on the Γ grid, $\sqrt K z_3=-0.451570$ and $\sqrt Kz_2=-0.620746$; the program tests both against differences of direct sums, to $0.5\,\%$ and $0.1\,\%$ of the predicted difference. For $d=1$ the tail is $A/s$, and the argument of (h) gives $S_N\simeq\pi^{-1/2}A\cdot2\ln N=\ln N/(\pi\sqrt K)$ with $A=(4\pi K)^{-1/2}$. The slope from direct sums is $0.318310$ for $K=1$, tested against $1/\pi$. The $1/N$ error found at $T>0$ for $d=3$ and the logarithm found for $d=2$ reappear at $T=0$ one dimension lower; the linear growth of $d=1$ has no zero-temperature counterpart. The laws $1/N$, $\ln N$, $N$ for $d=3,2,1$ are therefore statements about $T>0$.

At small $T>0$ consider the lowest mode of the Γ grid, $\omega\simeq(2\pi/N)\sqrt{K_T/M}$. By (9), $\hbar\sqrt{K_L/M}=2\pi k_BTN_T$, so its argument in $\coth$ is $x\simeq2\pi^2\sqrt{K_T/K_L}\,N_T/N$. When this is large, every grid mode is in its ground state and $\langle u^2\rangle_N$ takes its $T=0$ value. The classical term $k_BTc_1/N$ is then not the leading error. In (20) the approach to this regime shows as the growth of the quantum term, whose ratio to the leading one is $r(0)/(k_BT|c_1|N^2)\propto(N_T/N)^2$, and then as the failure of the series through the terms $e^{-\mu N}$.

## (k) A numerical example

Take the round model parameters $a=300$ pm, $M=50$ u $=8.30270\times10^{-26}$ kg, $K_L=40$ N/m, $K_T=10$ N/m. Find $\langle u^2\rangle_\infty$ at 300 K, the grid errors, the grid needed for 1 % accuracy, the behaviour at 10 K, and the classical displacements of a sheet and a chain with the same springs. The parameters describe no particular material; the digits are kept only to follow the convergence.

### Solution

The sound velocities along a cube axis are $v_L=a\sqrt{K_L/M}=6585$ m/s and $v_T=3292$ m/s. At 300 K, $k_BT=4.14195\times10^{-21}$ J and $N_T=0.0889$, so $\mu N\gg1$ on every grid considered. For $(K_1,K_2,K_3)=(40,10,10)$ N/m, the Bessel integral of (c) and the integrals (18), (19) give

$$G_\infty=1.482870\times10^{-2}\ \mathrm{m/N},\quad c_1=-1.167095\times10^{-2}\ \mathrm{m/N},\quad c_3=1.62221\times10^{-2}\ \mathrm{m/N}$$

on the Γ grid. The classical part is $4.14195\times10^{-21}\times1.482870\times10^{-2}\ \mathrm{m^2}=61.4197\ \mathrm{pm^2}$. The zone average of $r$, taken on a full grid with $N=80$, is $2.6540\ \mathrm{pm^2}$, slightly below $r(0)=2.6949\ \mathrm{pm^2}$ because $r$ in (5) decreases with $\varepsilon$. The sum is

$$\langle u^2\rangle_\infty=61.4197+2.6540=64.0737\ \mathrm{pm^2}=0.006407\ \text{Å}^2 .$$

The crystallographic factor $e^{-B\sin^2\vartheta_B/\lambda^2}$ equals $e^{-Q^2\langle u^2\rangle/2}$ with $Q=4\pi\sin\vartheta_B/\lambda$ (Bragg angle $\vartheta_B$, wavelength $\lambda$), so $B=8\pi^2\langle u^2\rangle=0.506\ \text{Å}^2$.

With $k_BTc_1=-48.3405\ \mathrm{pm^2}$ and $k_BTc_3=67.1910\ \mathrm{pm^2}$, law (20) at $N=8$ predicts

$$-\frac{48.3405}{8}+\frac{67.1910-2.6949}{512}=-6.0426+0.1260=-5.9166\ \mathrm{pm^2},$$

and the direct quantum sum gives $58.1850-64.0737=-5.8887\ \mathrm{pm^2}$. The values on the Γ grid, in $\mathrm{pm^2}$, with errors relative to $\langle u^2\rangle_\infty$, are:

| $N$ | raw | error | minus $1/N$ term | minus full law |
|---|---|---|---|---|
| 4 | 53.3915 | $-16.67\,\%$ | 65.4766 | 64.46888 |
| 8 | 58.1850 | $-9.19\,\%$ | 64.2275 | 64.10154 |
| 16 | 61.0688 | $-4.69\,\%$ | 64.0901 | 64.07435 |
| 32 | 62.5650 | $-2.35\,\%$ | 64.0757 | 64.07370 |

From $N=8$ on, the raw error nearly halves with each doubling. After the $1/N$ term is removed, the residuals at $N=8,16,32$ are $0.1538$, $0.0164$, $0.0020\ \mathrm{pm^2}$, with ratios near 9 and 8 that approach the 8 of an $N^{-3}$ law. After the full law is removed they are $0.395$, $0.028$ and about $0.0007\ \mathrm{pm^2}$ at $N=4,8,16$. The ratios, about 14 and 40, lie on either side of the 32 of an $N^{-5}$ law, so still higher terms matter on these small grids. The program asserts that at $N=32$ the true error and (20) agree to $10^{-4}$ of the error, on both grids.

For a raw error of 1 %, $N\ge48.3405/(0.01\times64.0737)=75.4$, so $N=76$, or $438976$ points; the direct sum there is $0.992\,\%$ low. The grid with $N=8$ and 512 points, corrected by the $1/N$ term alone, is $0.1538/64.0737=0.24\,\%$ high. Within model (1), for a given temperature and grid, the correction needs only the long-wave constants $K_L$ and $K_T$. This does not carry over to a real cubic crystal. Model (1) has no coupling between the components, which in elastic terms means $C_{12}+C_{44}=0$, whereas (24) needs the full matrix $\Lambda$, that is all three elastic constants; the two sound velocities along a cube axis do not fix it. For the same $K_L=40$ N/m and $K_T=10$ N/m the isotropic formula (25) gives $c_1=-0.225785\times\tfrac13(\tfrac1{40}+\tfrac2{10})=-1.693\times10^{-2}$ m/N, 45 % larger in size than the value used here.

The ratio $|c_3/c_1|$ is $1.39$ here against $0.19$ for equal force constants. At a given $N$ the $c_3$ term is therefore about seven times larger, relative to the leading term, than in the equal-constant case.

The shifted grid behaves differently from what (23) would suggest. For equal force constants its coefficient is smaller by the factor $1.7476/2.8373=0.62$. Here $k_BTc_1=-46.1458\ \mathrm{pm^2}$, only 5 % smaller in size than on the Γ grid, and the raw errors are $-20.03\,\%$, $-9.24\,\%$, $-4.53\,\%$, $-2.25\,\%$ for $N=4,8,16,32$. The shifted grid is worse at $N=4$, about equal at $N=8$ and slightly better beyond. The size of the coefficient follows from (22). In units of $K_T$, $r_{\mathbf n}^2=n_1^2/4+n_2^2+n_3^2$ and $\sqrt{K_1K_2K_3}=2$, so $8\pi K_Tc_1=\sum'(-1)^{n_1+n_2+n_3}/r_{\mathbf n}$. The printed $c_1=-1.114109\times10^{-2}$ m/N makes the left side $-2.800$. The alternating chain of images along $x$, with spacing $\tfrac12$, gives $2\sum_{n\ge1}(-1)^n/(n/2)=-4\ln2=-2.773$, within 1 % of the total. The other chains add little: the potential of an alternating chain is harmonic and varies along the chain with wave number $\pi/\tfrac12=2\pi$, so it decays across as $e^{-2\pi\varrho}$, and the nearest chains are at $\varrho=1$. The ordering at small $N$ comes from the terms beyond $1/N$. At $N=8$ the shifted error is $58.1538-64.0737=-5.920\ \mathrm{pm^2}$ and its $1/N$ part is $-46.1458/8=-5.768\ \mathrm{pm^2}$; the remainder, $-0.152\ \mathrm{pm^2}$, adds to the error, while on the Γ grid the remainder $+0.154\ \mathrm{pm^2}$ reduces it.

At 10 K, $N_T=2.6683$, $\langle u^2\rangle_\infty=19.7186\ \mathrm{pm^2}$, $k_BTc_1=-1.6113\ \mathrm{pm^2}$ and $r(0)=80.848\ \mathrm{pm^2}$. On the Γ grid:

| $N$ | error ($\mathrm{pm^2}$) | error$/(k_BTc_1/N)$ | error/law (20) |
|---|---|---|---|
| 4 | $-0.96085$ | 2.3852 | 0.5891 |
| 8 | $-0.31769$ | 1.5773 | 0.8950 |
| 16 | $-0.11914$ | 1.1830 | 0.9937 |
| 32 | $-0.05275$ | 1.0476 | 1.0000 |

At $N=32$ the third column is accounted for by (20): the quantum term contributes $80.848/(1.6113\times1024)=0.0490$, the $c_3$ term $-1.39/1024=-0.0014$, and $1+0.0490-0.0014=1.0476$. At $N=4$, $\mu N=0.3726\times4=1.5$, the condition $\mu N\gg1$ fails, and the true error is only 59 % of what (20) predicts. From $N=4$ to $8$ the error falls by $0.96085/0.31769=3.0$, between the asymptotic factor 4 of the zero-temperature law and the factor 2 of the classical one; from 16 to 32 the factor is 2.3. Relative to $\langle u^2\rangle_\infty$ the errors are smaller than at 300 K, $1.6\,\%$ against $9.2\,\%$ at $N=8$.

For the sheet, with $(K_1,K_2)=(40,10)$ N/m and the classical term only, the slope in (26) is $k_BT/(2\pi\times20\ \mathrm{N/m})=32.9606\ \mathrm{pm^2}$, or $75.895\ \mathrm{pm^2}$ per decade of $N$, and the constant on the Γ grid is $12.1334\ \mathrm{pm^2}$. At $N=10$ the law gives $75.895+12.133=88.028\ \mathrm{pm^2}$ and the direct sum $88.202\ \mathrm{pm^2}$, a difference of $0.2\,\%$ of the sum. At $N=100$ the two are $163.922$ and $163.924\ \mathrm{pm^2}$, a difference about a hundred times smaller, as an $N^{-2}$ term requires, and at $N=1000$ both are $239.817\ \mathrm{pm^2}$. For the chain with $K=K_L$, (27) gives $k_BT/12K_L=8.6291\ \mathrm{pm^2}$ times $N-1/N$, which is $85.43$, $862.82$ and $8629.05\ \mathrm{pm^2}$ for $N=10,100,1000$. The last value is a root-mean-square displacement of 93 pm, about a third of the lattice constant. This does not invalidate the harmonic model, since the energy (1) depends only on differences between neighbours, and these remain independent of $N$ for large $N$ by the argument given in (h).

## Values computed for the example and the checks

```
equal K=1, 3D: G_inf = 0.252731, xi = 2.837297, alpha = 1.747565
c1 Gamma = -0.225785, c1 shifted = -0.139067, c3 Gamma = 0.042900
missing-sphere estimate of xi = 2.4814
N=8: N(G_N-G_inf) Gamma = -0.225003, shifted = -0.140996
N=16: N(G_N-G_inf) Gamma = -0.225611, shifted = -0.139533
N=32: N(G_N-G_inf) Gamma = -0.225743, shifted = -0.139183
K1=0.6,K2=0.1: G_64 = 0.31799 (K=1: 0.24920), c1 from grids = -0.22562
coupled isotropic KL=3,KT=1: c1 from grids = -0.17542, formula = -0.17561
2D K=1: slope = 0.159155, b = 0.321728
2D K=1: c Gamma = 0.048766, c shifted = 0.159083
T=0, K=1: 3D -0.451570/N^2, 2D -0.620746/N, 1D slope 0.318310 ln N
a = 300 pm, M = 50 u = 8.30270e-26 kg, KL = 40 N/m, KT = 10 N/m
T = 300 K, kT = 4.14195e-21 J, N_T = 0.0889
v_L = 6585 m/s, v_T = 3292 m/s
5^3 supercell: diagonalization 55.13580 pm^2, grid 55.13580 pm^2
G_inf = 1.482870e-02 m/N, c1 = -1.167095e-02 m/N
c3 = 1.62221e-02 m/N, c1 shifted = -1.114109e-02 m/N
classical kT G_inf = 61.4197 pm^2, quantum part = 2.6540 pm^2
u_inf = 64.0737 pm^2 = 0.006407 A^2, B = 0.50591 A^2
kT c1 = -48.3405 pm^2, kT c3 = 67.1910 pm^2, r(0) = 2.6949 pm^2
kT c1 shifted = -46.1458 pm^2
N=4: raw 53.3915 pm^2 (-16.67 %), minus 1/N term 65.4766, minus full law 64.46888 pm^2
N=4: shifted raw 51.2377 pm^2 (-20.03 %)
N=8: raw 58.1850 pm^2 (-9.19 %), minus 1/N term 64.2275, minus full law 64.10154 pm^2
N=8: shifted raw 58.1538 pm^2 (-9.24 %)
N=16: raw 61.0688 pm^2 (-4.69 %), minus 1/N term 64.0901, minus full law 64.07435 pm^2
N=16: shifted raw 61.1732 pm^2 (-4.53 %)
N=32: raw 62.5650 pm^2 (-2.35 %), minus 1/N term 64.0757, minus full law 64.07370 pm^2
N=32: shifted raw 62.6296 pm^2 (-2.25 %)
N for 1 % = 76, points = 438976, actual error = 0.992 %
T = 10 K: N_T = 2.6683, u_inf = 19.7186 pm^2, r(0) = 80.848 pm^2
10 K: kT c1 = -1.6113 pm^2, mu from grids = 0.3752, formula = 0.3726
10 K, N=4: error -0.96085 pm^2, /(kT c1/N) = 2.3852, /law = 0.5891
10 K, N=8: error -0.31769 pm^2, /(kT c1/N) = 1.5773, /law = 0.8950
10 K, N=16: error -0.11914 pm^2, /(kT c1/N) = 1.1830, /law = 0.9937
10 K, N=32: error -0.05275 pm^2, /(kT c1/N) = 1.0476, /law = 1.0000
sheet 300 K classical: slope 32.9606 pm^2, c 12.1334 pm^2
sheet: rise per decade of N = 75.895 pm^2
chain (KL) 300 K classical: slope kT/(12 KL) = 8.6291 pm^2
N=10: sheet 88.202 (law 88.028) pm^2, chain 85.43 pm^2
N=100: sheet 163.924 (law 163.922) pm^2, chain 862.82 pm^2
N=1000: sheet 239.817 (law 239.817) pm^2, chain 8629.05 pm^2
```
